# Nucleation-limited polarisation reversal with Lorentzian-distributed logarithmic switching times

## The failure of a single switching time

Suppose that half of a ferroelectric film has reversed after 0.61 µs. If reversal follows one exponential, practically all of it has reversed after 10 µs, and a longer pulse gains nothing. If the film instead consists of regions whose switching times spread over decades, with the same median, nearly a fifth may still be unreversed at 10 µs and a few per cent after a second. A pulse length chosen from the exponential to reverse 95 % of the film is then too short by orders of magnitude. The distributed law is derived here, together with the conditions under which it can be trusted.

## One region, then many

The film is divided into regions of equal area. Before the pulse all are poled in one direction, and each contributes a change \(2P_r\) when it reverses, where \(P_r\) is the remanent polarisation. From \(t=0\) the field is constant. Four assumptions define the model:

- a region reverses as soon as one nucleus forms in it, so that growth takes negligible time;
- nucleation in a region has a constant rate \(1/\tau\);
- regions do not influence one another;
- \(\ln\tau\) varies between regions with a Lorentzian distribution.

Let \(S(t)\) be the probability that a given region has not reversed. In a time \(dt\) a fraction \(dt/\tau\) of this probability is lost, so \(dS/dt=-S/\tau\) with \(S(0)=1\). Hence \(S=e^{-t/\tau}\), and the probability of reversal is

\[
q(t)=1-e^{-t/\tau}. \tag{1}
\]

If all regions shared one \(\tau\), (1) would also be the reversed fraction of the film. This is single-time switching.

For the distributed film, let \(t_1\) be the centre of the distribution and define

\[
x=\ln\frac{t}{t_1},\qquad y=\ln\frac{\tau}{t_1},\qquad
L(y)=\frac{1}{\pi}\frac{G}{y^2+G^2}. \tag{2}
\]

Here \(G\) is the half-width at half-maximum in natural logarithm. A half-width of \(w\) decades corresponds to \(G=w\ln 10\). Since \(t/\tau=e^{x-y}\), the reversed fraction \(p=\Delta P/(2P_r)\), averaged over many regions, is

\[
p=\int_{-\infty}^{\infty}L(y)\left[1-\exp\!\left(-e^{x-y}\right)\right]dy. \tag{3}
\]

The integral over \(y\) can be done. Write the bracket as

\[
1-\exp\!\left(-e^{x-y}\right)=\int_0^{e^{x-y}}e^{-u}\,du .
\]

The condition \(u<e^{x-y}\) is the same as \(y<x-\ln u\). All factors are positive, so the order of integration may be exchanged:

\[
p=\int_0^\infty e^{-u}\left[\int_{-\infty}^{x-\ln u}L(y)\,dy\right]du .
\]

The inner integral is the cumulative Lorentzian,

\[
F(z)=\int_{-\infty}^{z}L(y)\,dy=\frac12+\frac1\pi\arctan\frac{z}{G}, \tag{4}
\]

and therefore

\[
p(t)=\int_0^\infty e^{-u}\left[\frac12+\frac1\pi\arctan\frac{x-\ln u}{G}\right]du. \tag{5}
\]

This is exact within the model. Its meaning is direct: the reversal time of a region is \(\tau u\), where \(u\) is an exponentially distributed random number of mean one. The logarithm of the reversal time has two random parts, \(\ln\tau\) from the disorder and \(\ln u\) from the chance of nucleation.

## Narrow and broad distributions

As \(G\to0\), \(F(z)\) becomes a step from 0 to 1 at \(z=0\). The integrand in (5) then survives for \(\ln u<x\), that is \(u<t/t_1\), and

\[
p\to\int_0^{t/t_1}e^{-u}\,du=1-e^{-t/t_1}. \tag{6}
\]

Single-time switching is thus the narrow limit.

For broad distributions the mean and variance of \(\ln u\) are needed. They follow from

\[
\int_0^\infty u^s e^{-u}\,du=\Gamma(1+s)
=e^{-\gamma s}\prod_{n=1}^{\infty}\frac{e^{s/n}}{1+s/n},
\]

where \(\Gamma(\cdot)\) is the gamma function, written here as its standard product, and \(\gamma=0.5772\) is Euler's constant. The left side is the average of \(e^{s\ln u}\), so its logarithm generates the cumulants of \(\ln u\). Expanding \(\ln(1+s/n)=s/n-s^2/(2n^2)+\dots\) gives

\[
\ln\Gamma(1+s)=-\gamma s+\frac{s^2}{2}\sum_{n=1}^\infty\frac1{n^2}+\dots
=-\gamma s+\frac{s^2}{2}\,\frac{\pi^2}{6}+\dots
\]

The mean is \(-\gamma\) and the variance is \(\pi^2/6\).

Now put \(\ln u=-\gamma+\delta\), where \(\delta\) has zero mean, and \(z=x+\gamma\). Then \(x-\ln u=z-\delta\). Because \(F'=L\), Taylor's theorem gives

\[
F(z-\delta)=F(z)-\delta L(z)+\tfrac12\delta^2L'(\zeta),
\]

with \(\zeta\) between \(z\) and \(z-\delta\). On averaging, the linear term vanishes, so that

\[
|p-F(z)|\le\frac{\pi^2}{12}\max|L'|. \tag{7}
\]

From (2), \(|L'(z)|=2G|z|/[\pi(z^2+G^2)^2]\). Its maximum lies where \(z^2+G^2=4z^2\), or \(|z|=G/\sqrt3\). There \(z^2+G^2=4G^2/3\), and

\[
\max|L'|=\frac{2G}{\pi}\,\frac{G}{\sqrt3}\,\frac{9}{16G^4}
=\frac{3\sqrt3}{8\pi G^2}.
\]

Inserting this in (7) yields

\[
p\simeq\frac12+\frac1\pi\arctan\frac{\ln(t/t_1)+\gamma}{G},
\qquad |\text{error}|\le\frac{\sqrt3\,\pi}{32\,G^2}. \tag{8}
\]

The arctangent is centred at \(t_1e^{-\gamma}=0.56\,t_1\), not at \(t_1\). The shift arises because the mean of \(\ln u\) is negative although the mean of \(u\) is one. If each region is instead taken to reverse sharply at \(t=\tau\), the shift is lost.

## Slope, current and tails

Differentiating (5) with respect to \(x=\ln t+\text{const}\) gives

\[
\frac{dp}{d\ln t}=\int_0^\infty e^{-u}L(x-\ln u)\,du\le\frac1{\pi G}, \tag{9}
\]

since an average of \(L\) cannot exceed its maximum. For a single time the corresponding slope is \((t/\tau)e^{-t/\tau}\), which peaks at \(1/e\) when \(t=\tau\). The switching current density is

\[
j=2P_r\frac{dp}{dt}=\frac{2P_r}{t}\frac{dp}{d\ln t}. \tag{10}
\]

At very late times \(x\) is large. The values of \(\ln u\) that could bring \(x-\ln u\) near zero then have negligible weight, and (8) holds with a small relative error. For \(z\gg G\), \(1-F(z)=\pi^{-1}\arctan(G/z)\simeq G/(\pi z)\), so

\[
1-p\simeq\frac{G}{\pi[\ln(t/t_1)+\gamma]}. \tag{11}
\]

In the same limit \(dp/d\ln t\simeq L(z)\simeq G/(\pi z^2)\). The reversal rate per unreversed region is therefore

\[
\frac{1}{1-p}\frac{dp}{dt}\simeq\frac{1}{t\,[\ln(t/t_1)+\gamma]}. \tag{12}
\]

It falls with time although the rate of each region is constant: the fast regions have gone and the slow ones remain. For a single time the same quantity stays at \(1/\tau\). At very early times the symmetry of \(F\) gives \(p\simeq G/(\pi|x+\gamma|)\), where a single time gives \(t/\tau\).

The width of the transition follows from (8). The fractions 0.1 and 0.9 lie at \(z=\mp G\tan(0.4\pi)\), a separation of \(2w\tan(0.4\pi)\) decades. For a single time they lie at \(\tau\ln(10/9)\) and \(\tau\ln10\), a separation of \(\log_{10}[\ln10/\ln(10/9)]=1.34\) decades, whatever \(\tau\) is.

## Scatter in a small device

A device of \(N\) regions shows a reversed fraction that fluctuates. Across devices with independently drawn regions, each region has reversed with probability \(p\). The variance of one yes-or-no variable is \(p(1-p)\), so the fraction has

\[
\sigma^2_{\text{device}}=\frac{p(1-p)}{N}. \tag{13}
\]

Now repeat the pulse on one device, fully repoled each time, with every \(\tau_i\) frozen. Region \(i\) contributes \(q_i(1-q_i)/N^2\). By (1), \(q(1-q)=e^{-t/\tau}-e^{-2t/\tau}\). The averages of the two exponentials over the distribution are \(1-p(t)\) and \(1-p(2t)\), so the cycle-to-cycle variance, averaged over devices, is

\[
\sigma^2_{\text{cycle}}=\frac{p(2t)-p(t)}{N}. \tag{14}
\]

With one common time, \(p(2t)-p(t)=e^{-t/\tau}-e^{-2t/\tau}=p(1-p)\), and the two variances agree. With frozen disorder (14) is smaller than (13), because part of the scatter is a permanent property of each device. Within these assumptions the comparison detects a distribution of times without using the shape of \(p(t)\).

## A hafnium oxide capacitor

Consider a 10 nm ferroelectric HfO2 film between metal electrodes at 2 V, a field of 2 MV/cm. Let \(P_r=20\) µC/cm², \(t_1=1\) µs and \(w=0.7\) decade, so \(G=0.7\times2.3026=1.612\). The median from (5) is 0.610 µs. The single exponential with the same median has \(\tau=0.610/\ln2=0.880\) µs. The last column below is explained in the next section.

| Time | Distributed | Single time | Local fields |
|---|---|---|---|
| 10 ns | 0.136 | 0.011 | 0.099 |
| 100 ns | 0.275 | 0.107 | 0.251 |
| 1 µs | 0.573 | 0.679 | 0.563 |
| 10 µs | 0.819 | 1.000 | 0.792 |
| 100 µs | 0.899 | 1.000 | 0.865 |
| 1 s | 0.964 | 1.000 | 0.927 |

The distributed film starts earlier and finishes far later. Its 10–90 % width is 4.6 decades; the arctangent estimate is \(2\times0.7\times\tan(0.4\pi)=4.3\). At 1 s, (11) gives \(1.612/[\pi(13.82+0.58)]=0.036\), in agreement with the table. To halve this remainder, the logarithm 14.4 must double, which takes a further factor \(e^{14.4}\approx2\times10^6\) in time.

Between 10 ns and 1 s the arctangent centred at \(t_1\) errs by up to 0.104 in \(p\), and the shifted one by up to 0.043, within its bound of 0.0655. The distribution is only moderately broad, which also shows in the peak slope: 0.149 from (9), against the ceiling \(1/(\pi G)=0.197\) and the single-time value 0.368.

Freeing \(\tau\) does not rescue the exponential. Its least-squares fit, with equal weight per logarithmic interval over the same window and \(2P_r\) held fixed, leaves an rms error of 0.119 in \(p\). The shifted arctangent, with nothing fitted, leaves 0.018.

The current at one instant can mislead. At 0.1 µs the two equal-median models give 37.5 and 40.6 A/cm², almost the same. At 10 µs they give 0.24 and 0.0005 A/cm². The late current separates them, provided that leakage is small enough.

A 50 nm square device with 10 nm regions has \(N=25\). At the median, (13) gives a standard deviation \(\sqrt{0.25/25}=0.100\), and (14) gives 0.064. Random sampling of such devices gave 0.099 and 0.064.

## Local fields as the origin of the Lorentzian

The Lorentzian has so far been assumed. It can be traced to local fields if the nucleation time obeys

\[
\ln\frac{\tau}{\tau_0}=\left(\frac{E_a}{E}\right)^2, \tag{15}
\]

with constants \(\tau_0\) and \(E_a\), and if the local field \(E\) is itself Lorentzian about the applied field \(E_0\) with half-width \(\Delta\). Differentiation gives \(d\ln\tau=-2(E_a^2/E_0^3)\,dE\). To this order \(\ln\tau\) is a linear function of \(E\), hence also Lorentzian, with half-width

\[
G=2\left(\frac{E_a}{E_0}\right)^2\frac{\Delta}{E_0}. \tag{16}
\]

With \(\tau_0=0.1\) ns, \((E_a/E_0)^2=\ln10^4=9.21\), so \(E_a=2\sqrt{9.21}=6.07\) MV/cm. Equation (16) then requires \(\Delta=1.612\times2/(2\times9.21)=0.175\) MV/cm.

The last column of the table averages (1) over this field distribution with (15) unlinearised; regions with a reversed local field never switch. It lies below the second column at every time, for a definite reason. For positive fields \((E_a/E)^2\) is a convex function and lies above its tangent at \(E_0\), so linearisation makes every region too fast, or leaves it unchanged at \(E=E_0\). The middle of the curve hardly suffers, but the unreversed part at 1 s doubles from 0.036 to 0.073. The far tails, including (11), are thus properties of the assumed Lorentzian in \(\ln\tau\). That Lorentzian also places 5.5 % of the regions at \(\tau<\tau_0\), which (15) forbids.

The last column still assumes a fully poled starting state. If the local offsets keep their sign when the applied field is inverted, that state cannot be prepared by the opposite pulse. By symmetry, 1 s at \(-2\) MV/cm leaves the same fraction 0.073 unpoled, and these are the regions that would reverse first. After such poling the change \(\Delta P/(2P_r)\) is about 0.03 at 10 ns and 0.49 at 1 µs, instead of 0.099 and 0.563. The early entries in particular depend on how the film was prepared.

## Coupling between regions

Independence is the most delicate assumption. Let a non-ferroelectric layer of thickness \(d_i\) and permittivity \(\varepsilon_i\) lie in series with the film, of thickness \(d\) and linear permittivity \(\varepsilon_f\), without charge at the interface. Continuity of displacement and the fixed voltage require

\[
\varepsilon_0\varepsilon_iE_i=\varepsilon_0\varepsilon_fE_f+P,\qquad E_fd+E_id_i=V .
\]

With \(s=d_i/\varepsilon_i\), the first equation gives \(E_id_i=s(\varepsilon_fE_f+P/\varepsilon_0)\). Inserting this in the second, \(E_f=(V-sP/\varepsilon_0)/(d+\varepsilon_fs)\). When the mean polarisation has changed by \(2P_r\), the film field has fallen by

\[
\delta E=\frac{2P_r\,s}{\varepsilon_0(d+\varepsilon_fs)}. \tag{17}
\]

Each reversal therefore slows those that follow. By (16), the resulting shift of \(\ln\tau\) rivals \(G\) when \(\delta E\) rivals \(\Delta\). With \(\varepsilon_f=30\) this happens at \(s=3.9\) pm.

A layer with \(s=10\) pm gives \(\delta E=0.44\) MV/cm. If all regions share one \(\tau\), evaluated from (15) at the falling field \(E_0-p\,\delta E\) with \(E_0\) held at 2 MV/cm, then \(dp/dt=(1-p)/\tau\) and \(t=\int\tau\,dp/(1-p)\). The 10–90 % width grows from 1.34 to 2.96 decades with no distribution at all. A broad response in \(\ln t\) is therefore not, by itself, evidence for distributed nucleation times. Feedback also narrows the scatter: if it is shared among the 25 regions of one device with a common \(\tau\), the standard deviation at the median is about 0.054, below both 0.100 and 0.064. A cycle-to-cycle variance smaller than \(p(1-p)/N\) is thus no proof of disorder either; it has to be compared with the measured device-to-device variance, which for identical devices equals it.

## The model beside real films

The thickness, field and polarisation are roughly typical of ferroelectric HfO2 capacitors. The values of \(t_1\), \(w\) and \(\tau_0\) are illustrative; in real films they depend on composition, processing and field. Incomplete screening in real electrodes acts like a series layer, so the feedback just estimated may be the largest correction. In a gate stack it is decisive: 0.7 nm of SiO2, with permittivity 3.9, gives \(\delta E=5.3\) MV/cm; at a fixed 2 V the film field would fall from \(+3.9\) to \(-1.3\) MV/cm, changing sign on the way. Without compensating charge the film could not reverse fully at this voltage, and (5) must not be carried over to such a stack unchanged.

Other corrections limit the time window. Delivering 40 µC/cm² to a 400 µm² capacitor through 50 Ω at 2 V takes at least about \(2P_rAR/V=4\) ns, where \(A\) is the area and \(R\) the resistance. The fraction 0.136 reversed by 10 ns needs only about 0.5 ns of this, and the linear capacitance charges with a time constant of similar size. Even without switching, however, the film field then needs about 2.4 ns to come within 1 % of its final value. The switching current keeps it lower still, and by (15) a field only 1 % lower lengthens \(\tau\) by about 20 %. The 10 ns entry is therefore too high for such a circuit: if all \(\ln\tau\) shift together with the film field according to (15), it drops from 0.136 to about 0.11, and the 100 ns entry from 0.275 to about 0.26. The model cannot be used near 1 ns. The linear dielectric charge, 5.3 µC/cm², has to be subtracted from a measured charge. An assumed leakage of \(10^{-6}\) A/cm² passes 1.0 µC/cm² in 1 s, comparable with the 1.4 µC/cm² still unreversed, so the slow tail is hard to read from charge alone. The field is half of a rough breakdown field of 4 MV/cm, which does not exclude slow degradation under long pulses.

Temperature matters as well. If the exponent in (15) is a fixed nucleation barrier divided by the thermal energy, heating from 300 to 358 K at constant field multiplies it by \(300/358\). This shifts \(\log_{10}t_1\) by \(9.21\,(300/358-1)/2.303=-0.65\), making the centre of the distribution about 4.4 times faster. The numerical output below lists the principal values used here.

## Table of computed values

```
Inputs: P_r = 20 uC/cm2, field = 2.0 MV/cm, film = 10 nm, voltage = 2.0 V
Inputs: t1 = 1.0 us, w = 0.7 decade, tau0 = 0.1 ns, film permittivity = 30
Half-width G of ln tau = 1.6118; Euler gamma = 0.5772
Shifted centre t1*exp(-gamma) = 0.5615 us
Exact median time = 0.6100 us
Single exponential of equal median: tau = 0.8800 us
Reversed fraction: time (s), distributed, single time, local-field average
  1e-08  0.1363  0.0113  0.0986
  1e-07  0.2747  0.1074  0.2510
  1e-06  0.5732  0.6790  0.5629
  1e-05  0.8190  1.0000  0.7920
  1e-04  0.8994  1.0000  0.8646
  1e-02  0.9473  1.0000  0.9100
  1e+00  0.9642  1.0000  0.9268
Largest error, arctangent centred at t1: 0.1042
Largest error, shifted arctangent: 0.0434 (bound 0.0655)
10-90 % width, distributed, exact: 4.605 decades
10-90 % width, distributed, arctangent: 4.309 decades
10-90 % width, single time: 1.340 decades
Peak dp/dln t: exact 0.1485, 1/(pi G) 0.1975, single time 0.3679
Current density at 0.1 us: distributed 37.5 A/cm2, single time 40.6 A/cm2
Current density at 10.0 us: distributed 0.239 A/cm2, single time 0.000528 A/cm2
Best-fit exponential, 10 ns to 1 s: tau = 1.008 us
  its rms error 0.1187, largest 0.2343; shifted arctangent rms 0.0185
Regions in 50 nm square device with 10 nm regions: 25
Scatter of fraction at median, device to device: 0.1000 (sampled 0.0991)
Scatter at median, cycle to cycle, frozen tau: 0.0639 (sampled 0.0637)
Exponent (E_a/E)^2 = 9.210, E_a = 6.070 MV/cm, local-field half-width = 0.1750 MV/cm
Lorentzian weight at tau < tau0: 0.0551
Charging time, 400 um2 and 50 ohm: 4.00 ns
Linear dielectric charge: 5.31 uC/cm2 against 2P_r = 40 uC/cm2
Leakage 1e-06 A/cm2 for 1 s: 1.00 uC/cm2; unreversed 2P_r(1-p): 1.43 uC/cm2
Applied field / rough breakdown field (4 MV/cm): 0.50
Shift of log10 t1 from 300 K to 358 K, fixed barrier: -0.648 decade
Series layer giving feedback equal to local-field half-width: 3.93 pm (thickness/permittivity)
Feedback for 10 pm layer: 0.439 MV/cm; single-time width becomes 2.960 decades
Feedback for 0.7 nm SiO2 (permittivity 3.9, 179 pm): 5.27 MV/cm
```
